# Size, placement and ellipticity of a rough contact hole: a numerical check

```python
"""Angular harmonics of a slightly rough circular contact hole.

Result under test: for an edge r(theta) = R + a0 + sum(a_n cos n theta +
b_n sin n theta), to first order in the amplitudes, a0 changes the radius,
(a1, b1) displaces the hole, and (a2, b2) makes it an ellipse with semi-axes
R + a0 +/- c2, c2 = hypot(a2, b2), long axis at atan2(b2, a2)/2.
Symbols: R design radius; C[n] = a_n + i b_n (C[0] = a0); lengths in nm.
Area, centroid and second moments are measured on a fine Cartesian polygon.
"""
import numpy as np

R = 12.0
radii = np.array([13.8, 12.3, 12.4, 12.6, 12.2, 11.5, 11.6, 12.8])
N = len(radii)
angles = 2 * np.pi * np.arange(N) / N
fine = 2 * np.pi * np.arange(20000) / 20000


def sampled_modes(deviation):
    """Modes 0 to 4 from eight equally spaced deviations (last axis)."""
    modes = []
    for n in range(N // 2 + 1):
        weight = 1 / N if n in (0, N // 2) else 2 / N
        wave = np.exp(1j * n * angles)
        if n == N // 2:
            wave = np.cos(n * angles)
        modes.append(weight * (deviation * wave).sum(axis=-1))
    return np.array(modes)


def edge(C, theta):
    return R + sum((c * np.exp(-1j * n * theta)).real
                   for n, c in enumerate(C))


def polygon_measures(x, y):
    """Area, complex centroid, and central second moments per area."""
    u, v = np.roll(x, -1), np.roll(y, -1)
    cross = x * v - u * y
    area = cross.sum() / 2
    cx = ((x + u) * cross).sum() / (6 * area)
    cy = ((y + v) * cross).sum() / (6 * area)
    mxx = (cross * (x*x + x*u + u*u)).sum() / (12 * area) - cx**2
    myy = (cross * (y*y + y*v + v*v)).sum() / (12 * area) - cy**2
    mxy = (cross * (x*v + 2*x*y + 2*u*v + u*y)).sum() / (24 * area) - cx*cy
    return area, cx + 1j * cy, mxx, myy, mxy


def measure(C):
    r = edge(C, fine)
    return polygon_measures(r * np.cos(fine), r * np.sin(fine))


def equivalent_ellipse(C):
    """Semi-axes and long-axis angle with the same second moments."""
    _, _, mxx, myy, mxy = measure(C)
    small, large = np.linalg.eigvalsh([[mxx, mxy], [mxy, myy]])
    tilt = 0.5 * np.arctan2(2 * mxy, mxx - myy)
    return 2 * np.sqrt(large), 2 * np.sqrt(small), tilt


def ellipse_radius(theta, long, short, tilt=0.0, centre=0j):
    """True intersection of each ray from the origin with an ellipse."""
    ux, uy = np.cos(theta - tilt), np.sin(theta - tilt)
    d = centre * np.exp(-1j * tilt)
    qa = (ux / long)**2 + (uy / short)**2
    qb = ux * d.real / long**2 + uy * d.imag / short**2
    qc = (d.real / long)**2 + (d.imag / short)**2 - 1
    return (qb + np.sqrt(qb**2 - qa * qc)) / qa


# Modes of the example; the curve must pass through the given points.
deviation = radii - R
C = sampled_modes(deviation)
assert np.allclose(edge(C, angles), radii, atol=1e-12)
a0, c1, c2 = C[0].real, abs(C[1]), abs(C[2])
phi = 0.5 * np.angle(C[2])
rho = R + a0

# Linear response of each geometric measure to each mode, one at a time.
step = 1e-3
for n in range(6):
    for unit in ((1,) if n == 0 else (1, 1j)):
        trial = np.zeros(6, complex)
        trial[n] = step * unit
        p, m = measure(trial), measure(-trial)
        slope = [(s - t) / (2 * step) for s, t in zip(p, m)]
        quadrupole = (slope[2] - slope[3] + 2j * slope[4]) / R
        assert abs(slope[0] - (2 * np.pi * R if n == 0 else 0)) < 1e-4
        assert abs(slope[1] - (unit if n == 1 else 0)) < 1e-5
        assert abs(quadrupole - (unit if n == 2 else 0)) < 1e-5

# Area identity and remaining roughness, against the drawn contour.
area, centroid, *_ = measure(C)
area_formula = np.pi * rho**2 + np.pi / 2 * (abs(C[1:])**2).sum()
assert abs(area / area_formula - 1) < 1e-7
rest = C.copy()
rest[:3] = 0
rest_rms = np.sqrt((abs(C[3:])**2).sum() / 2)
assert abs(np.std(edge(rest, fine)) - rest_rms) < 1e-10

# Second-order remainders of a true displaced circle and a true ellipse.
circle_rest = (ellipse_radius(fine, rho, rho, 0, c1 + 0j)
               - rho - c1 * np.cos(fine))
circle_second = -c1**2 * np.sin(fine)**2 / (2 * rho)
assert (np.max(abs(circle_rest - circle_second))
        < 0.01 * np.max(abs(circle_second)))
oval_rest = (ellipse_radius(fine, rho + c2, rho - c2)
             - rho - c2 * np.cos(2 * fine))
oval_second = -1.5 * c2**2 * np.sin(2 * fine)**2 / rho
assert (np.max(abs(oval_rest - oval_second))
        < 0.05 * np.max(abs(oval_second)))


def recentred_mode_one(modes):
    """Mode one measured from an origin moved by the old mode one."""
    z = edge(modes, fine) * np.exp(1j * fine) - modes[1]
    z = np.append(z, z[0])
    polar = np.unwrap(np.angle(z))
    f = abs(z) * np.exp(1j * polar)
    return ((f[1:] + f[:-1]) / 2 * np.diff(polar)).sum() / np.pi


def first_order_errors(scale):
    """Errors of the first-order reading when all roughness is scaled."""
    S = scale * C
    long, short, tilt = equivalent_ellipse(S)
    shape = (long - short) / 2 * np.exp(2j * tilt)
    mean_radius = R + S[0].real
    half = abs(S[2])
    true_edge = ellipse_radius(fine, mean_radius + half,
                               mean_radius - half, phi, S[1])
    quadratic = np.array([
        abs(measure(S)[1] - S[1]),
        abs(shape - S[2]),
        abs((long + short) / 2 - mean_radius),
        np.max(abs(true_edge - edge(S[:3], fine))),
        abs(recentred_mode_one(S))])
    return quadratic, abs(tilt - phi)


# Halving the roughness must quarter the errors, but only halve the angle's.
q_big, angle_big = first_order_errors(0.04)
q_half, angle_half = first_order_errors(0.02)
assert np.all(abs(q_big / q_half - 4) < 0.2), q_big / q_half
assert abs(angle_big / angle_half - 2) < 0.2, angle_big / angle_half
errors, angle_error = first_order_errors(1.0)
long, short, tilt = equivalent_ellipse(C)

# Aliasing: mode six sampled at eight points appears as mode two.
alias_amplitude = 0.1
alias = sampled_modes(alias_amplitude * np.cos(6 * angles))
assert abs(alias[2] - alias_amplitude) < 1e-12
alias_sine = sampled_modes(alias_amplitude * np.sin(6 * angles))
assert abs(alias_sine[2] + 1j * alias_amplitude) < 1e-12

# Independent noise at each edge point, propagated by random trials.
noise = 0.3
rng = np.random.default_rng(4)
trials = sampled_modes(rng.normal(0, noise, (200000, N)))
noise_zero, noise_mode = noise / np.sqrt(N), noise * np.sqrt(2 / N)
assert abs(trials[0].real.std() / noise_zero - 1) < 0.02
for n in (1, 2):
    assert abs(trials[n].real.std() / noise_mode - 1) < 0.02
    assert abs(trials[n].imag.std() / noise_mode - 1) < 0.02

# Unequal image scales turn a perfect circle into an apparent ellipse.
stretch = 0.01
stretched = ellipse_radius(fine, R * (1 + stretch), R)
false_zero = stretched.mean() - R
false_two = 2 * (stretched * np.cos(2 * fine)).mean()
assert abs(false_zero / (R * stretch / 2) - 1) < 0.02
assert abs(false_two / (R * stretch / 2) - 1) < 0.02

# A uniformly sloping wall changes the radius between top and bottom.
thickness, wall_tilt = 30.0, 2.0
taper = thickness * np.tan(np.radians(wall_tilt))

print(f"Design radius: {R:.1f} nm; design diameter: {2*R:.1f} nm")
for t, r, d in zip(np.degrees(angles), radii, deviation):
    print(f"Angle {t:.0f} deg: radius {r:.1f} nm, deviation {d:+.1f} nm")
print(f"Sum of deviations: {deviation.sum():.1f} nm")
for n in (1, 2):
    total = C[n] * N / 2
    print(f"Mode {n} cosine sum {total.real:+.3f}, "
          f"sine sum {total.imag:+.3f} nm")
print(f"a0: {a0:+.3f} nm")
for n in range(1, 4):
    print(f"a{n}: {C[n].real:+.3f} nm; b{n}: {C[n].imag:+.3f} nm; "
          f"c{n}: {abs(C[n]):.3f} nm")
print(f"a4: {C[4].real:+.3f} nm (b4 unseen, set to zero)")
print(f"Mean radius: {rho:.3f} nm; mean diameter: {2*rho:.3f} nm")
print(f"Displacement: {c1:.3f} nm at {np.degrees(np.angle(C[1])):.2f} deg")
print(f"First-order semi-axes: {rho+c2:.3f} and {rho-c2:.3f} nm")
print(f"First-order axis difference (full diameters): {4*c2:.3f} nm")
print(f"First-order long-axis angle: {np.degrees(phi):.2f} deg")
print(f"RMS roughness in modes 3 and 4: {rest_rms:.3f} nm")
print(f"Design area: {np.pi*R**2:.2f} nm2")
print(f"First-order area change: {2*np.pi*R*a0:.2f} nm2")
print(f"Contour area: {area:.2f} nm2; change {area-np.pi*R**2:.2f} nm2")
print(f"Contour centroid: ({centroid.real:.3f}, {centroid.imag:.3f}) nm")
print(f"Contour equivalent semi-axes: {long:.3f} and {short:.3f} nm")
print(f"Contour long-axis angle: {np.degrees(tilt):.2f} deg")
print(f"Centroid error of first order: {errors[0]:.3f} nm")
print(f"Long-axis angle error: {np.degrees(angle_error):.2f} deg")
print(f"Largest edge error, displaced circle: "
      f"{np.max(abs(circle_rest)):.3f} nm")
print(f"Largest edge error, ellipse: {np.max(abs(oval_rest)):.3f} nm")
print(f"Largest edge error, modes 0-2 together: {errors[3]:.3f} nm")
print(f"Mode 1 left after moving origin: {errors[4]:.3f} nm")
print(f"Error ratios on halving roughness: "
      f"{', '.join(f'{v:.2f}' for v in q_big/q_half)}")
print(f"Angle-error ratio on halving: {angle_big/angle_half:.2f}")
print(f"Mode 6 of {alias_amplitude:.1f} nm adds to a2: "
      f"{alias[2].real:.3f} nm")
print(f"Assumed edge noise per point: {noise:.1f} nm")
print(f"Noise in a0: {noise_zero:.3f} nm; in a1,b1,a2,b2: "
      f"{noise_mode:.3f} nm")
print(f"Image x-scale excess: {100*stretch:.1f} percent")
print(f"False a0: {false_zero:.3f} nm; false a2: {false_two:.3f} nm")
print(f"Resist thickness: {thickness:.0f} nm; "
      f"wall tilt from vertical: {wall_tilt:.0f} deg")
print(f"Radius change from top to bottom: {taper:.2f} nm")
print("checks complete")
```

Running it gives:

```
Design radius: 12.0 nm; design diameter: 24.0 nm
Angle 0 deg: radius 13.8 nm, deviation +1.8 nm
Angle 45 deg: radius 12.3 nm, deviation +0.3 nm
Angle 90 deg: radius 12.4 nm, deviation +0.4 nm
Angle 135 deg: radius 12.6 nm, deviation +0.6 nm
Angle 180 deg: radius 12.2 nm, deviation +0.2 nm
Angle 225 deg: radius 11.5 nm, deviation -0.5 nm
Angle 270 deg: radius 11.6 nm, deviation -0.4 nm
Angle 315 deg: radius 12.8 nm, deviation +0.8 nm
Sum of deviations: 3.2 nm
Mode 1 cosine sum +2.307, sine sum +1.224 nm
Mode 2 cosine sum +2.000, sine sum -1.600 nm
a0: +0.400 nm
a1: +0.577 nm; b1: +0.306 nm; c1: 0.653 nm
a2: +0.500 nm; b2: -0.400 nm; c2: 0.640 nm
a3: +0.223 nm; b3: -0.094 nm; c3: 0.242 nm
a4: +0.100 nm (b4 unseen, set to zero)
Mean radius: 12.400 nm; mean diameter: 24.800 nm
Displacement: 0.653 nm at 27.95 deg
First-order semi-axes: 13.040 and 11.760 nm
First-order axis difference (full diameters): 2.561 nm
First-order long-axis angle: -19.33 deg
RMS roughness in modes 3 and 4: 0.185 nm
Design area: 452.39 nm2
First-order area change: 30.16 nm2
Contour area: 484.47 nm2; change 32.08 nm2
Contour centroid: (0.604, 0.279) nm
Contour equivalent semi-axes: 13.098 and 11.782 nm
Contour long-axis angle: -19.56 deg
Centroid error of first order: 0.038 nm
Long-axis angle error: 0.23 deg
Largest edge error, displaced circle: 0.017 nm
Largest edge error, ellipse: 0.050 nm
Largest edge error, modes 0-2 together: 0.134 nm
Mode 1 left after moving origin: 0.034 nm
Error ratios on halving roughness: 4.00, 3.99, 4.01, 4.00, 4.00
Angle-error ratio on halving: 2.00
Mode 6 of 0.1 nm adds to a2: 0.100 nm
Assumed edge noise per point: 0.3 nm
Noise in a0: 0.106 nm; in a1,b1,a2,b2: 0.150 nm
Image x-scale excess: 1.0 percent
False a0: 0.060 nm; false a2: 0.060 nm
Resist thickness: 30 nm; wall tilt from vertical: 2 deg
Radius change from top to bottom: 1.05 nm
checks complete
```
